# Near-Field Electric Energy Density above a Lossy Half-Space

## Problem

A half-space $z<0$ is filled with a local, isotropic, non-magnetic medium of relative permittivity $\epsilon(\omega)=\epsilon'+i\epsilon''$, with $\epsilon''>0$ and temperature $T$. Vacuum lies above it. Fields vary as $e^{-i\omega t}$, and $k_0=\omega/c$. Let $n=1/(e^{\hbar\omega/k_BT}-1)$ and $\Theta=\hbar\omega n$, so that the zero-point energy is left out.

(a) Show that at fixed $\omega$ the electric energy density per unit angular frequency at height $z$ obeys, as $z\to0$,

$$u_E\to\frac{\Theta}{4\pi^2\omega z^3}\,\frac{\epsilon''}{|\epsilon+1|^2}.$$

(b) Find the first correction in $k_0z$.

(c) Recover the law by summing over fluctuating dipoles in the medium, and explain its factors.

(d) Evaluate it for GaN at 300 K and 20 nm, and estimate what the model neglects.

## Solution

### (a) The law

**Fluctuations from absorption.** Let a quantity $x$ with zero mean couple to a force $f_0\cos\omega t$ through the energy $-xf$. Its linear response is $\langle x\rangle=\mathrm{Re}(\chi f_0e^{-i\omega t})$, and the mean absorbed power is $\overline{f\,d\langle x\rangle/dt}=\tfrac12\omega f_0^2\,\mathrm{Im}\chi$. The golden rule gives the same power as

$$\hbar\omega\,\frac{\pi f_0^2}{2\hbar^2}\sum_{m,l}(p_m-p_l)|x_{lm}|^2\delta(\omega_{lm}-\omega),$$

where $p_m$ are level occupations and $\hbar\omega_{lm}=E_l-E_m$. Hence

$$\mathrm{Im}\chi=\frac{\pi}{\hbar}\sum_{m,l}(p_m-p_l)|x_{lm}|^2\delta(\omega_{lm}-\omega).$$

In equilibrium $p_l=p_me^{-\hbar\omega/k_BT}$, so $p_m-p_l=p_l/n$. The sum with $p_l$ alone is therefore $\hbar n\,\mathrm{Im}\chi/\pi$, and the sum with $p_m$ is $\hbar(n+1)\mathrm{Im}\chi/\pi$. Each pair of levels enters $\langle x^2\rangle$ once with each weight. Adding them gives $2n+1$; dropping the zero-point 1 leaves

$$\langle x^2\rangle_{\rm th}=\int_0^\infty d\omega\,\frac{2\Theta}{\pi\omega}\,\mathrm{Im}\chi.$$

Take $x$ to be a component of the electric field at one point. The force is then a dipole $\mathbf p$ placed there, since the coupling is $-\mathbf p\cdot\mathbf E$, and the response is the tensor $G$ in $\mathbf E=G\mathbf p$. With energy density $\epsilon_0\langle E^2\rangle/2$,

$$u_E=\frac{\epsilon_0\Theta}{\pi\omega}\,\mathrm{Im}\,\mathrm{Tr}\,G.$$

This first treats the surroundings as also being at $T$; part (c) removes that restriction. The free-space part of $G$ gives the electric half of black-body radiation, $\Theta\omega^2/(2\pi^2c^3)$, which is independent of $z$. The growth must come from the reflected part $G_r$.

**The reflected field.** The function $e^{ik_0R}/R$ solves $(\nabla^2+k_0^2)g=-4\pi\delta(\mathbf R)$. Fourier transformation along the surface, with wavevector $\mathbf K$ and $k_z=\sqrt{k_0^2-K^2}$, gives

$$\frac{e^{ik_0R}}{R}=\frac{i}{2\pi}\int\frac{d^2K}{k_z}\,e^{i\mathbf K\cdot\boldsymbol\rho+ik_z|\zeta|},$$

where $\boldsymbol\rho$ and $\zeta$ are the parallel and normal parts of $\mathbf R$. The prefactor follows from the jump $-4\pi$ in the slope at $\zeta=0$.

The dipole field is $(k_0^2+\nabla\nabla\cdot)(\mathbf p\,e^{ik_0R}/R)/(4\pi\epsilon_0)$. On each plane wave this operator is $k_0^2$ times the projector onto the two transverse directions, $\hat{\mathbf s}=\hat{\mathbf z}\times\hat{\mathbf K}$ and $\mathbf p_\pm=(K\hat{\mathbf z}\mp k_z\hat{\mathbf K})/k_0$, for upward (+) and downward (−) waves.

Reflection turns $\hat{\mathbf s}$ into $r_s\hat{\mathbf s}$ and $\mathbf p_-$ into $r_p\mathbf p_+$. The trace needs $\mathbf p_+\cdot\mathbf p_-=(K^2-k_z^2)/k_0^2=(2K^2-k_0^2)/k_0^2$. The path down and back gives $e^{2ik_zz}$, and the angular integral gives $2\pi$:

$$\mathrm{Tr}\,G_r=\frac{i}{4\pi\epsilon_0}\int_0^\infty\frac{K\,dK}{k_z}\left[k_0^2r_s+(2K^2-k_0^2)r_p\right]e^{2ik_zz}.$$

For $K<k_0$, $K\,dK/k_z=-dk_z$. A passive surface has $|r_{s,p}|\le1$ for these waves, so the integral is at most $2k_0^3$ in modulus. Multiplied by $z^3$, it vanishes as $z\to0$.

For $K>k_0$, put $k_z=i\kappa$. Then $K\,dK=\kappa\,d\kappa$ and $K^2=\kappa^2+k_0^2$, so the evanescent part is

$$\frac1{4\pi\epsilon_0}\int_0^\infty d\kappa\left[k_0^2r_s+(2\kappa^2+k_0^2)r_p\right]e^{-2\kappa z}.$$

Continuity of the tangential fields gives

$$r_p=\frac{\epsilon\kappa-\kappa_2}{\epsilon\kappa+\kappa_2},\qquad r_s=\frac{\kappa-\kappa_2}{\kappa+\kappa_2},\qquad \kappa_2^2=\kappa^2-(\epsilon-1)k_0^2,$$

with $\mathrm{Re}\,\kappa_2>0$.

**The limit.** Since $\mathrm{Re}\,\kappa_2>0$, $|r_s|\le1$. A zero in the denominator of $r_p$ would require $\kappa_2^2=\epsilon^2\kappa^2$. Hence $(1-\epsilon^2)\kappa^2=(\epsilon-1)k_0^2$, or $(\epsilon+1)\kappa^2=-k_0^2$. This is impossible for real $\kappa$ when $\epsilon''>0$. As $\kappa\to\infty$, $\kappa_2/\kappa\to1$ and

$$r_p\to r=\frac{\epsilon-1}{\epsilon+1}.$$

Thus $r_p$ is continuous with a finite limit, and so bounded. Set $\kappa=x/z$ and multiply the integral by $z^3$:

$$\int_0^\infty dx\left[k_0^2z^2r_s+(2x^2+k_0^2z^2)r_p\right]e^{-2x}\to2r\int_0^\infty x^2e^{-2x}dx=\frac r2.$$

The bounds on $r_s$ and $r_p$ allow the limit to be taken inside the integral. Therefore $\mathrm{Tr}\,G_r\to r/(8\pi\epsilon_0z^3)$. Since $r=1-2/(\epsilon+1)$, $\mathrm{Im}\,r=2\epsilon''/|\epsilon+1|^2$, and

$$u_E\to\frac{\epsilon_0\Theta}{\pi\omega}\,\frac{1}{8\pi\epsilon_0z^3}\,\frac{2\epsilon''}{|\epsilon+1|^2}=\frac{\Theta\,\epsilon''}{4\pi^2\omega z^3|\epsilon+1|^2}.$$

### (b) The first correction

At large $\kappa$, $\kappa_2\simeq\kappa-\delta$ with $\delta=(\epsilon-1)k_0^2/(2\kappa)$. Then

$$r_p\simeq\frac{(\epsilon-1)\kappa+\delta}{(\epsilon+1)\kappa-\delta}\simeq r\left[1+\frac{k_0^2}{2\kappa^2}\left(1+\frac{\epsilon-1}{\epsilon+1}\right)\right]=r\left[1+\frac{k_0^2}{\kappa^2}\frac{\epsilon}{\epsilon+1}\right].$$

The bracket in the evanescent integral becomes $2\kappa^2r+k_0^2r[1+2\epsilon/(\epsilon+1)]$, up to terms falling as $\kappa^{-2}$. The s-waves belong to those terms, because $r_s\simeq(\epsilon-1)k_0^2/(4\kappa^2)$. Their integral stays finite as $z\to0$. Using $\int_0^\infty e^{-2\kappa z}d\kappa=1/(2z)$,

$$4\pi\epsilon_0\mathrm{Tr}\,G_r=\frac{r}{2z^3}+\frac{k_0^2}{2z}\,\frac{r(3\epsilon+1)}{\epsilon+1}+O(k_0^3).$$

Relative to the leading density, the correction is

$$(k_0z)^2\,\frac{\mathrm{Im}[r(3\epsilon+1)/(\epsilon+1)]}{\mathrm{Im}\,r}.$$

At $\epsilon=-1+i\epsilon''$ the two factors in the numerator are $r=1+2i/\epsilon''$ and $3+2i/\epsilon''$. Their product has imaginary part $8/\epsilon''$, while $\mathrm{Im}\,r=2/\epsilon''$. The correction is then $4(k_0z)^2$.

The expansion needs $k_0z\sqrt{|\epsilon-1|}\ll1$ and $k_0z\ll\sqrt{|\epsilon+1|}$. A large permittivity or a sharp resonance therefore demands a smaller height than $k_0z\ll1$ alone suggests. So does weak absorption: the vacuum density is $2(k_0z)^3|\epsilon+1|^2/\epsilon''$ times the leading term, and this ratio must also be small. In a nearly transparent medium of high index the condition is stricter, because waves that propagate inside but are evanescent above the surface add a term that can be several times the vacuum density. For $\epsilon'<-1$ and weak loss it can be stricter still. The denominator of $r_p$ then nearly vanishes at a real $\kappa$, close to $k_0/\sqrt{|\epsilon+1|}$, which marks a wave bound to the surface. At $\epsilon=-1.1+10^{-4}i$ and $k_0z=0.01$ this wave adds about a thousand times the vacuum density, and the full density exceeds the law by 23%, although the vacuum ratio is only $2\times10^{-4}$.

### (c) The same law from its sources

For a small cell of volume $\Delta V$, the dipole response to the local macroscopic field is $\epsilon_0(\epsilon-1)\Delta V$. The fluctuation theorem gives each component of its dipole the thermal spectrum $(2\Theta/\pi\omega)\epsilon_0\epsilon''\Delta V$. In a local medium different cells fluctuate independently, and isotropy makes the components independent.

To find the screening, put a charge $q$ at depth $d$. Try the potential $q(1/R+b/R')/(4\pi\epsilon_0\epsilon)$ inside, with $R'$ measured from the mirror point, and $qt/(4\pi\epsilon_0R)$ outside. Continuity of the potential gives $1+b=\epsilon t$, and continuity of the normal displacement gives $1-b=t$. Adding them yields $t=2/(\epsilon+1)$. A dipole is a pair of charges, so its field outside carries the same factor.

The dipole tensor $(3\hat R_i\hat R_j-\delta_{ij})/R^3$ has squared components summing to $(9-6+3)/R^6=6/R^6$. Over the half-space,

$$\int_z^\infty dh\int_0^\infty\frac{6\cdot2\pi\rho\,d\rho}{(\rho^2+h^2)^3}=\int_z^\infty\frac{3\pi}{h^4}\,dh=\frac{\pi}{z^3}.$$

Hence

$$u_E=\frac{\epsilon_0}{2}\,\frac{2\Theta}{\pi\omega}\,\epsilon_0\epsilon''\,\frac{4}{|\epsilon+1|^2}\,\frac{1}{16\pi^2\epsilon_0^2}\,\frac{\pi}{z^3},$$

which is the law of part (a). The factor $\epsilon''$ is the strength of the sources, $|\epsilon+1|^{-2}$ is the effect of the surface on their field (screening when $|\epsilon+1|>2$, enhancement when $|\epsilon+1|<2$), and $z^{-3}$ is $R^{-6}$ summed over a volume.

The sources belong to the body, so its temperature sets the leading term. Surroundings at another temperature change the waves arriving from above. Alone, these carry half the vacuum density; reflection at most doubles their amplitude. Their share is thus at most twice the vacuum electric density at the surroundings' temperature, with no growth as $z\to0$.

Two limits show the competition between source and screening. For $|\epsilon|\gg1$ the weight tends to $\epsilon''/|\epsilon|^2$, so strong screening suppresses the field. At $\epsilon'=-1$ it is $1/\epsilon''$, and less loss gives a higher resonance.

### (d) GaN at 300 K

Use one polar-phonon oscillator, with $E=\hbar\omega$:

$$\epsilon=\epsilon_\infty\left[1+\frac{E_L^2-E_T^2}{E_T^2-E^2-i\gamma E}\right].$$

Rough typical values are $\epsilon_\infty=5.3$, $E_T=69$ meV, $E_L=92$ meV and $\gamma=0.8$ meV. The model has $\epsilon'=-1$ at two energies. The one close to $E_T$ has $\epsilon''\simeq355$, so the weight there is tiny. Root finding puts the other, which is the resonance, at 88.74 meV, where $\epsilon''=0.1436$. The weight is $1/0.1436=6.96$, and $n=0.0334$.

Per unit photon energy the density is $n\epsilon''/(4\pi^2z^3|\epsilon+1|^2)$. With $4\pi^2z^3=3.16\times10^{-22}$ m³ and $1.602\times10^{-22}$ J in one meV,

$$u=\frac{0.0334\times6.96}{3.16\times10^{-22}}\times1.602\times10^{-22}\simeq0.118\ \mathrm{J\,m^{-3}\,meV^{-1}}.$$

The vacuum electric density at this energy is $2.46\times10^{-8}$ in the same unit, smaller by a factor of $4.8\times10^6$. At 80 meV, $\epsilon=-6.66+0.47i$. The weight falls to 0.0145 and the density at 20 nm to $3.5\times10^{-4}$ J m⁻³ meV⁻¹, although $\epsilon''$ is larger there. The surface factor $4/|\epsilon+1|^2$ makes the difference: it is 194 at 88.74 meV, a resonant enhancement, and 0.12 at 80 meV, where the surface screens.

**Distance.** Gauss–Legendre quadrature of the full wave integral, with the vacuum part added, gives these results at 88.74 meV:

| Height (nm) | Full density / near-field law |
|---:|---:|
| 10 | 1.0001 |
| 20 | 1.0003 |
| 40 | 1.0008 |
| 200 | 0.997 |
| 1000 | 0.68 |

At 20 nm, $k_0z=0.0090$, and $4(k_0z)^2=3.2\times10^{-4}$ is about a quarter larger than the computed excess of $2.6\times10^{-4}$; higher-order terms of opposite sign make up the difference. At 1000 nm the inverse-cube law no longer describes the density.

**Damping.** Substituting the oscillator into $\mathrm{Im}\,r$ gives

$$\frac{\epsilon''}{|\epsilon+1|^2}=\frac{E_S^2-E_T^2}{\epsilon_\infty+1}\,\frac{\gamma E}{(E_S^2-E^2)^2+\gamma^2E^2},\qquad E_S^2=\frac{\epsilon_\infty E_L^2+E_T^2}{\epsilon_\infty+1}.$$

For weak damping this is a line of width $\gamma$, height proportional to $1/\gamma$, and area independent of $\gamma$. Trapezoidal integration of the near-field density from 60 to 100 meV gives 0.147 J/m³, or 0.92 eV/µm³, at 20 nm. Doubling $\gamma$ halves the density at 88.74 meV but lowers the band integral by 0.7%.

**The real crystal.** GaN is uniaxial. With the $c$ axis normal to the surface, a static wave in the crystal obeys $\epsilon_aK^2=\epsilon_c\kappa_2^2$, where $\epsilon_a$ and $\epsilon_c$ are the in-plane and axial permittivities. Matching the normal displacement replaces $\epsilon$ by $\epsilon_c\kappa_2/K=\epsilon_c\sqrt{\epsilon_a/\epsilon_c}$, with the root of positive real part. Rough axial phonon energies of 66 and 91 meV, with the other parameters unchanged, move the peak from 88.75 to 88.10 meV. This shift is comparable with the linewidth. At fixed 88.74 meV the density falls to 0.29 of the isotropic value, while the band integral rises by 7%. The isotropic model is therefore useful for the band, but unreliable at one chosen energy near resonance. It also fails between the two transverse phonon energies: at 67.5 meV the uniaxial density is about four times the isotropic one, though both are small there.

Free electrons add $-E_p^2/[E(E+i\Gamma)]$ to $\epsilon$, where $E_p=\hbar\sqrt{Ne^2/(\epsilon_0m)}$ and $\Gamma=\hbar e/(m\mu)$. For a lightly doped model with $N=10^{16}$ cm⁻³, $m=0.2m_e$ and $\mu=1000$ cm²/Vs, these are 8.3 and 5.8 meV. The density at 88.74 meV falls by 0.8%. At $10^{18}$ cm⁻³, $E_p$ would be ten times larger, near the phonon energies, and the carriers could not be ignored. Both statements assume carriers uniform up to the surface. Real GaN surfaces are often depleted: with a static permittivity of about 9, a band bending of 1 V empties roughly 300 nm at $10^{16}$ cm⁻³ and 30 nm at $10^{18}$ cm⁻³. The field at 20 nm then feels the carriers much less, though not always negligibly. In a static model with a carrier-free surface layer of that depth, the density at 88.74 meV is unchanged at $10^{16}$ cm⁻³. At $10^{18}$ cm⁻³ it still falls by about 10%, against more than 90% for uniform carriers. An integral over all frequencies also needs their low-energy response.

Locality fails when $z$ approaches microscopic lengths, so the divergence at $z=0$ belongs to the local model. For a rough lattice length $a_0=0.5$ nm and optical-branch width $W=10$ meV, the estimate $W(a_0/\pi z)^2$ gives a bulk phonon shift of only $6\times10^{-4}$ meV at 20 nm. The surface gives a larger correction, linear in $K$, because a dispersive longitudinal branch lets the boundary launch a short longitudinal wave. Take $E^2=E_L^2-\beta^2q^2$ with $\beta^2=2E_LW(a_0/\pi)^2$, and let the normal ionic polarization vanish at the surface. Matching then replaces $\epsilon$ by $\epsilon/[1+(\epsilon-\epsilon_\infty)K/(\epsilon_\infty\kappa_L)]$, with $\kappa_L^2=K^2-(E_L^2-E^2-i\gamma E)/\beta^2$ and $\mathrm{Re}\,\kappa_L>0$. At $K=1/z$ this adds about 0.017 to $\epsilon''=0.144$. The density at 88.74 meV falls by about 14% at 20 nm and 8% at 40 nm, while the band integral changes by less than 1%. These figures give only an order of magnitude: they depend on the boundary condition and on the shape of the branch, and the longitudinal wavelength is only a few lattice lengths. The local model is thus reliable for the band at 20 nm, but only to about 10% at the peak. An electron moving at $\sqrt{k_BT/m}$ travels about $0.06z$ in a time $1/\omega$, which supports a local treatment of the small carrier term at this energy.
